# Free energy of a lattice step and the Ising critical temperature

## A number to explain

Take a surface step on which every unit of edge costs $E=0.100$ eV. At 850 K its free energy per column is not 0.100 eV but 0.0618 eV, and at 1300 K it is 0.0025 eV. It reaches zero at 1316.6 K, where $kT/E=1.1346$. The model behind these numbers forbids overhangs and islands, yet this is the critical temperature of the full two-dimensional Ising model, which contains both. I want to know why, and how far the agreement goes.

## First case: independent columns

The step runs along an axis of a square lattice with spacing $a_0$. In each column it has one height, an integer in units of $a_0$. Between neighbouring columns the height changes by a kink $n=0,\pm1,\pm2,\dots$ of any size. Each column contributes one edge unit along the step and $|n|$ units across it, all costing $E$. This is the unrestricted solid-on-solid (SOS) model.

Here $E$ belongs to an edge unit, not to a chemical bond. If neighbouring atoms gain a bond energy $\phi$, cutting one bond makes two edge units, one on each side of the cut, so $E=\phi/2$. The example has $\phi=0.200$ eV.

Write $b=E/kT$ and $x=e^{-b}$. With free ends the kinks are independent, so the partition function is a product of equal factors, one per column:

$$z=x\sum_{n=-\infty}^{\infty}x^{|n|}=x\left(1+\frac{2x}{1-x}\right)=x\,\frac{1+x}{1-x}=e^{-b}\coth\frac b2 .$$

The last form follows on multiplying numerator and denominator of the fraction by $e^{b/2}$. Requiring both ends to have equal height multiplies the total by the return probability of a random walk. That falls as a power of the number $N$ of columns and changes the free energy per column by a term of order $(\ln N)/N$. Hence

$$f=-kT\ln z=E+kT\ln\tanh\frac{E}{2kT}. \tag{1}$$

At 850 K, $kT=0.07325$ eV and $b=1.3652$. The logarithm is $-0.522$, so $f=0.100-0.07325\times0.522=0.0618$ eV, or 0.06175 eV with unrounded factors.

**Low-temperature limit.** For small $x$, $\ln[(1-x)/(1+x)]\approx-2x$, so $f\approx E-2kTe^{-E/kT}$. The 2 counts single kinks up and down. At 300 K $f$ is still 0.0989 eV.

**The zero.** $f=0$ means $z=1$:

$$x(1+x)=1-x,\qquad x^2+2x-1=0,\qquad x=\sqrt2-1 .$$

The other root is negative. Since $(\sqrt2-1)(\sqrt2+1)=1$,

$$b=\ln(1+\sqrt2),\qquad kT=\frac{E}{\ln(1+\sqrt2)}=1.1346\,E. \tag{2}$$

Every term of $z$ grows with temperature, so there is one zero. Nothing singular happens there: (1) passes smoothly to negative values. The SOS step has no phase transition of its own.

**Limiting the kinks.** If $|n|\le1$, then $z=x(1+2x)$. Setting it to 1 gives $(2x-1)(x+1)=0$, so $x=1/2$ and $kT=E/\ln2=1.4427E$. The number in (2) therefore depends on admitting large kinks.

**Unequal energies.** Let an edge unit along the step cost $E_s$ and a kink unit $E_k$, with $b_s=E_s/kT$ and $b_k=E_k/kT$. The same sum gives $f=E_s+kT\ln\tanh(b_k/2)$, which vanishes when $e^{b_s}=\coth(b_k/2)$. Then

$$\sinh b_s=\frac12\left(\coth\frac{b_k}2-\tanh\frac{b_k}2\right)=\frac{1}{2\sinh(b_k/2)\cosh(b_k/2)}=\frac1{\sinh b_k}. \tag{3}$$

So $\sinh b_s\sinh b_k=1$, which is symmetric in the two energies although $f$ is not.

## Generalization: overhangs and islands admitted

Now let every site be $\sigma=\pm1$ (filled or empty), with energy $-J\sum\sigma\sigma'$ over neighbours. An unequal pair costs $2J$ more than an equal one, so $E=2J$ and $J/kT=b/2$. The step is the wall between a filled and an empty region.

Build the lattice row by row, each row a ring of $M$ sites. Let $X_j,Y_j,Z_j$ be Pauli matrices on site $j$, with $\sigma_j$ the eigenvalue of $Z_j$. A bond between rows has the weight matrix

$$e^{b/2}+e^{-b/2}X=A\,e^{a^*X},\qquad \tanh a^*=e^{-b},\qquad A^2=e^b-e^{-b}=2\sinh b .$$

Here $A\cosh a^*=e^{b/2}$ and $A\sinh a^*=e^{-b/2}$; dividing and subtracting squares give the two relations. It follows that

$$e^{-2a^*}=\frac{1-\tanh a^*}{1+\tanh a^*}=\tanh\frac b2,\qquad \sinh2a^*=\frac1{\sinh b},\qquad \cosh2a^*=\coth b. \tag{4}$$

The transfer matrix is $A^MW$, with

$$W=e^{bB/4}\,e^{a^*\sum X_j}\,e^{bB/4},\qquad B=\sum_{j<M}Z_jZ_{j+1}+\tau Z_MZ_1 .$$

For $\tau=1$ the ring is periodic. For $\tau=-1$ one bond is reversed, which forces an odd number of walls through every row.

### Turning spins into fermions

Define

$$\alpha_j=\Big(\prod_{l<j}X_l\Big)Z_j,\qquad \beta_j=\Big(\prod_{l<j}X_l\Big)Y_j .$$

These operators square to 1 and anticommute with one another. From $ZY=-iX$ and $YX=-iZ$,

$$X_j=i\alpha_j\beta_j,\qquad Z_jZ_{j+1}=i\beta_j\alpha_{j+1}\quad(j<M).$$

The closing bond meets the whole string $P=\prod X_j$, which commutes with $W$ and has values $\pm1$: $\tau Z_MZ_1=-i\tau P\beta_M\alpha_1$. Replace $P$ here by one of its values, $1$ or $-1$, and at the end keep only those eigenvectors that really have this value. With $P$ a number, the closing bond has the same form as the others if $\alpha_{M+1}=-\tau P\alpha_1$. So the wave numbers $q$ are odd multiples of $\pi/M$ if $\tau P=1$ ("half-integer") and even multiples if $\tau P=-1$ ("integer").

Let $G=i\alpha\beta$. Then $G^2=1$ and $G$ anticommutes with $\alpha$ and $\beta$, so

$$e^{-\theta G}\alpha e^{\theta G}=\alpha e^{2\theta G}=\alpha\cosh2\theta+i\beta\sinh2\theta,$$
$$e^{-\theta G}\beta e^{\theta G}=\beta\cosh2\theta-i\alpha\sinh2\theta .$$

Apply this to the sums $\alpha_q=\sum e^{iqj}\alpha_j$ and $\beta_q=\sum e^{iqj}\beta_j$. For the coefficients of $(\alpha_q,\beta_q)$ the $X$ factor and the complete $B$ factor, with $\theta=b/2$, give

$$R_1=\begin{pmatrix}\cosh2a^*&-i\sinh2a^*\\ i\sinh2a^*&\cosh2a^*\end{pmatrix},\quad
R_2=\begin{pmatrix}\cosh b&ie^{-iq}\sinh b\\-ie^{iq}\sinh b&\cosh b\end{pmatrix}.$$

The phases arise because $B$ joins $\beta_j$ to $\alpha_{j+1}$. Both determinants are 1, so the product has eigenvalues $e^{\pm\varepsilon(q)}$ with $2\cosh\varepsilon$ equal to its trace. Splitting the $B$ factor into halves leaves the trace unchanged. With (4),

$$\cosh\varepsilon(q)=\cosh2a^*\cosh b-\sinh2a^*\sinh b\cos q=\sinh b+\frac1{\sinh b}-\cos q. \tag{5}$$

Take $\varepsilon\ge0$. An eigenoperator with $W^{-1}\eta W=e^{\varepsilon}\eta$ satisfies $W\eta=e^{-\varepsilon}\eta W$: acting on an eigenvector of $W$, it multiplies the eigenvalue by $e^{-\varepsilon}$ or gives zero. Because $W$ is Hermitian, $\eta^\dagger$ undoes this. The anticommutator of two eigenoperators is a number, unchanged by $W$, so it vanishes unless their factors cancel; within degenerate sets $q$ separates them. They are thus $M$ independent fermion modes. For a fixed closing sign, all eigenvalues are $\Lambda_0\exp(-\sum_q n_q\varepsilon(q))$ with $n_q=0,1$. The exponents in $W$ have zero trace, so $\det W=1$, and therefore $\ln\Lambda_0=\frac12\sum_q\varepsilon(q)$.

### Where the Ising model is critical

For a large ring, the logarithm of the partition function per site is

$$g=\frac12\ln(2\sinh b)+\frac1{2\pi}\int_0^\pi\varepsilon(q)\,dq .$$

Restricting parity can cost one mode energy per row, which disappears per site. Put $S=\sinh b$. From (5),

$$\cosh\varepsilon-1=\frac{(S-1)^2}{S}+(1-\cos q).$$

Both terms are non-negative. They vanish together only for $S=1$, $q=0$. At every other finite positive temperature $\varepsilon$ is positive for all $q$, and $g$ is analytic.

At $S=1$ it is not. There $\cosh b=\sqrt2$, so with $\delta=b-b_c$ we have $S-1\approx\sqrt2\,\delta$ and, for small $q$, $\varepsilon^2\approx4\delta^2+q^2$. The integral of $\sqrt{m^2+q^2}$ from zero to a fixed cutoff contains $-\frac12m^2\ln m$. With $m=2|\delta|$, $g$ contains $-(\delta^2/\pi)\ln|\delta|$, and

$$\frac{d^2g}{db^2}\approx-\frac2\pi\ln|b-b_c| .$$

The heat capacity diverges. The critical point is $\sinh b_c=1$, hence $e^{b_c}=\sinh b_c+\cosh b_c=1+\sqrt2$, which is (2).

### Why the step knows this temperature

The wall tension follows from comparing the largest eigenvalues for $\tau=1$ and $\tau=-1$. This requires the parity $P$ of the state without fermions.

As $T\to0$, that state has every term $i\beta_j\alpha_{j+1}=1$. The first $M-1$ terms make all spins equal, so $Z_MZ_1=1$. The closing term is then $P$ for half-integer $q$ and $-P$ for integer $q$. It equals 1 if $P=1$ and $P=-1$ respectively. These parities cannot change while all $\varepsilon(q)>0$, thus throughout $T<T_c$.

- On the periodic ring, half-integer $q$ goes with $P=1$. The empty state is allowed. It gives the largest eigenvalue, because a matrix with positive elements has a positive leading vector, which is even under reversal of all spins.
- On the reversed ring, half-integer $q$ goes with $P=-1$ and integer $q$ with $P=1$. Both empty states have the wrong parity, so at least one fermion must be present. The cheapest has $q=0$.

The half-integer and integer sums of the smooth periodic function $\varepsilon(q)$ differ by an amount that decays exponentially with $M$. The tension per row, in units of $kT$, is therefore $\varepsilon(0)$. By (5) and (4),

$$\cosh\varepsilon(0)=\cosh(b-2a^*),\qquad \varepsilon(0)=b-2a^*=b+\ln\tanh\frac b2=\frac f{kT}\quad(T<T_c). \tag{6}$$

The agreement holds at every temperature below $T_c$, not just at the zero. For an axis-parallel step, the net effect of overhangs and islands on the free energy is nil.

Unequal energies change (5) to $\cosh\varepsilon=\cosh(b_s-2a^*)+\sinh b_s\sinh2a^*(1-\cos q)$, with $a^*$ set by $b_k$. The gap closes at $b_s=2a^*$, which is condition (3).

**Above the critical point.** The signed energy $b-2a^*$ of the $q=0$ mode changes sign, and with it the parity of the empty integer state. The reversed ring then needs no fermion, so the Ising tension is zero. The SOS formula goes on: at $E/kT=0.4$ it gives $f/kT=-1.22$. A negative value says that the isolated-step description has failed.

## Second quantity: fluctuations

Equal free energies need not mean equal wandering. Weight each kink by $e^{\eta n}$ and sum the two geometric series:

$$Z(\eta)=x\,\frac{1-x^2}{1-2x\cosh\eta+x^2}=\frac{e^{-b}\sinh b}{\cosh b-\cosh\eta}. \tag{7}$$

The second derivative of $\ln Z$ at $\eta=0$ is the mean square kink,

$$\langle n^2\rangle_{\rm SOS}=\frac1{\cosh b-1}.$$

For the Ising wall, $e^{-\varepsilon(q)}$ plays the part of $Z(iq)$: it is the weight per row of a wall with wave number $q$. The variance per row is $\varepsilon''(0)$. Differentiating (5) gives $\varepsilon'\sinh\varepsilon=\sin q$, and again at $q=0$,

$$\langle n^2\rangle_{\rm Ising}=\frac1{\sinh\varepsilon(0)} .$$

At low temperature both tend to $2e^{-b}$. At $T_c$ the first is $1/(\sqrt2-1)=2.41$, while the second diverges.

Over a length $\ell$ there are $\ell/a_0$ columns, so the mean square displacement is $a_0\ell\langle n^2\rangle$. An elastic line of stiffness $\tilde\gamma$ has $kT\ell/\tilde\gamma$, hence $\tilde\gamma=kT/(a_0\langle n^2\rangle)$. With $a_0=0.40$ nm at 850 K:

- SOS: $\langle n^2\rangle=0.921$, $\tilde\gamma=0.199$ eV/nm, and an rms displacement over 100 nm of $0.40\sqrt{250\times0.921}=6.07$ nm.
- Ising wall: $\langle n^2\rangle=1.057$, $\tilde\gamma=0.173$ eV/nm, and 6.50 nm.

Overhangs and islands leave $f$ alone but raise the wandering by about 7% relative to SOS.

## A tilted step

Hold the mean slope at one unit per column. For $N$ columns, $Z(\eta)^N$ is a sum over end heights weighted by $e^{\eta H}$. Its largest term dominates, so the free energy at slope 1 is the Legendre transform $f_{45}/kT=\max_\eta[\eta-\ln Z(\eta)]$. The maximum requires

$$\frac{\sinh\eta}{\cosh b-\cosh\eta}=1,\qquad e^\eta=\cosh b .$$

Then $\cosh b-\cosh\eta=\frac12(\cosh b-1/\cosh b)=\sinh^2b/(2\cosh b)$. Substituting in (7),

$$\frac{f_{45}}{kT}=\ln\cosh b-\ln\frac{2e^{-b}\cosh b}{\sinh b}=\ln\frac{e^b\sinh b}{2}.$$

At the Ising critical point this is $\ln[(1+\sqrt2)/2]=0.188$, not zero. It vanishes when $e^{2b}=5$, at $kT=1.2427E$.

For the Ising wall replace $-\ln Z(\eta)$ by $w(\eta)=\varepsilon(i\eta)$, so $\cosh w=S+1/S-\cosh\eta$. The maximum of $\eta+w$ has $w'=-\sinh\eta/\sinh w=-1$, hence $w=\eta$ and $\cosh\eta=\frac12(S+1/S)$. This gives $\eta=\ln S$ and a tension $2\ln\sinh b$ per column, which does vanish at $T_c$. The agreement in (2) therefore belongs to the axis direction and fails at 45°.

## What it means for a growth spiral

A step ending at a screw dislocation winds into a spiral once its first edge segment can advance. Let each added growth unit lower the free energy by $\Delta\mu$. Advancing a segment of length $L$ by one row gains $(L/a_0)\Delta\mu$ and lengthens the two adjoining edges by one unit each, costing $2f$. Advance pays when

$$L>L_c=\frac{2a_0f}{\Delta\mu}.$$

For a chosen $\Delta\mu=0.010$ eV at 850 K, $L_c=2\times0.40\times0.06175/0.010=4.94$ nm. Using the bare energy $E$ would give 8.00 nm. This estimate assumes sharp corners and applies the long-step $f$ to a segment of about 12 units. For an SOS step of 12 columns, holding both ends at equal height already raises the free energy per column by 0.013 eV, about a fifth of $f$. The estimate therefore sets a scale rather than a precise threshold. As $f\to0$ the barrier to making new edge disappears, and spirals lose their role as the needed source of steps.

## Beside a real surface

The parameters lie roughly in the regime of GaAs(001) epitaxy: a surface spacing near 0.40 nm, growth near 850 K, and edge energies taken as of order 0.1 eV. The last is the least certain, and the vanishing temperature scales in proportion to it. The step free energy is $f/a_0=0.154$ eV/nm, or $2.47\times10^{-11}$ J/m. The driving force is small, as for growth near equilibrium; beam epitaxy can be driven much harder, which shortens $L_c$ until a continuum edge loses meaning.

One assumption plainly broken is that of equal energies, since the two step directions on GaAs(001) are inequivalent. Take 0.05 and 0.15 eV, with the same mean, at 850 K. The cheap step with costly kinks has $f=0.0310$ eV, half the symmetric value; the other has 0.0685 eV, 11% above it. Both vanish at 1205.8 K, 111 K below the symmetric case.

A crystal surface also has more than two levels. To size this, I diagonalized the transfer matrix numerically for rings of 6 and 7 sites, using five cyclic heights and a cost $E$ per unit of height difference, taken the shorter way round the cycle. At 850 K the step free energy exceeded the two-level value on the same ring by 0.033 and 0.027 meV. With seven cyclic heights the excess is 0.060 and 0.053 meV, and nine heights change this by less than 0.001 meV, so seven are enough where five are not. On a ring of 8 sites it is 0.049 meV, still falling slowly, or about 0.08% of $f$. Widening the ring from 6 to 7 sites moved the five-level value itself by $-0.11$ meV, so the difference at equal width is the better measure. Extra levels matter much more at higher temperature. On a ring of 6 sites the seven-level excess is 1.0 meV at 1100 K and 3.6 meV at 1300 K, more than the 2.5 meV that (1) gives there. So small a ring is far from converged near 1300 K (its two-level value is 16.1 meV), so this shows the trend and does not locate the point where a multi-level step becomes free. Surface reconstruction, vibrational entropy and elastic forces between steps are also left out, and their effect is not sized here. The 1316.6 K is thus a property of the model, not a predicted transition of GaAs.

Numbers in the example were calculated in double precision.
